# Why donors cannot add holes to GaN at fixed acceptors and levels: verification in Python

```python
"""
Result under test: at fixed acceptor density and fixed levels, adding donors
to a semiconductor cannot raise its equilibrium hole density p.
Also tested: what a change of acceptor density, level or defect population
must achieve before codoping pays, and the effect of donors during growth.

Symbols: mu = Fermi level above the valence-band edge (eV), theta = k_B T,
f = ionized fraction of acceptors, D = positive donor charge density,
K = mass-action constant. Densities are in cm^-3, energies in eV.
A centre is (density, charges, energies, degeneracies); the weight of a
charge state q is g*exp(-(E_q + q*mu)/theta).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gamma

KB = const.physical_constants["Boltzmann constant in eV/K"][0]
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100.0
BOHR_NM = BOHR_CM * 1e7

# Rough typical regime of Mg-doped GaN, and round model choices
T_USE, T_GROW, T_HOT = 300.0, 1300.0, 400.0
GAP, HOLE_MASS, ELECTRON_MASS = 3.4, 1.5, 0.2
N_ACC, E_ACC, G_ACC = 2e19, 0.20, 4.0
D_BACK, D_ADD, H_GROW = 1e18, 2e18, 2e19
DONOR_DEPTH, EPS_R, SPREAD = 0.03, 9.0, 0.03

X = np.linspace(0.0, 12.0, 601)
DX = X[1] - X[0]


def band_density(mass, depth, temp):
    """Integrate the parabolic density of states with Fermi occupation."""
    theta_au = KB * temp / HARTREE
    prefactor = np.sqrt(2.0) * mass**1.5 * theta_au**1.5 / np.pi**2
    integral = np.sum(2 * X**2 * expit(-X**2 - depth / (KB * temp))) * DX
    return prefactor * integral / BOHR_CM**3


def effective_density(mass, temp):
    theta_au = KB * temp / HARTREE
    return 2 * (mass * theta_au / (2 * np.pi))**1.5 / BOHR_CM**3


def charge_moments(centre, mu, temp):
    _, q, energy, degeneracy = centre
    q = np.asarray(q, float)
    logw = np.log(degeneracy) - (np.asarray(energy) + q * mu) / (KB * temp)
    w = np.exp(logw - np.max(logw))
    w /= w.sum()
    mean = np.dot(w, q)
    return mean, np.dot(w, (q - mean)**2)


def acceptor(density, level=E_ACC):
    return (density, [0, -1], [0.0, level], [G_ACC, 1.0])


def donor(density):
    return (density, [0, 1], [0.0, -(GAP - DONOR_DEPTH)], [2.0, 1.0])


def fixed_charge(density, q):
    return (density, [q], [0.0], [1.0])


def solve(centres, temp=T_USE, mass=HOLE_MASS):
    """Return p and mu from full charge neutrality."""
    def net_charge(mu):
        total = band_density(mass, mu, temp)
        total -= band_density(ELECTRON_MASS, GAP - mu, temp)
        return total + sum(c[0] * charge_moments(c, mu, temp)[0]
                           for c in centres)
    mu = brentq(net_charge, -1.0, GAP + 1.0, xtol=1e-14)
    return band_density(mass, mu, temp), mu


def mass_action_constant(temp=T_USE):
    return (effective_density(HOLE_MASS, temp) / G_ACC
            * np.exp(-E_ACC / (KB * temp)))


def closed_form_holes(n_acc, d_charge):
    k = mass_action_constant()
    b = d_charge + k
    root = np.sqrt(b * b + 4 * k * (n_acc - d_charge))
    return 2 * k * (n_acc - d_charge) / (b + root)


def show(label, value, unit, fmt=".3e"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


theta = KB * T_USE

# Effective density of states against the integrated density of states
nv = effective_density(HOLE_MASS, T_USE)
assert abs(band_density(HOLE_MASS, 0.5, T_USE)
           / (nv * np.exp(-0.5 / theta)) - 1) < 1e-6

# General theorem on random centres with several charge states
rng = np.random.default_rng(7)


def random_centre(charges):
    q = np.array(charges)
    energies = -1.7 * q + rng.normal(0.0, 1.0, len(q))
    return (10**rng.uniform(17, 19), q, energies,
            rng.integers(1, 5, len(q)).astype(float))


trials, clear_falls, clear_rises = 150, 0, 0
for _ in range(trials):
    host = [random_centre([-2, -1, 0]), random_centre([-1, 0, 1]),
            random_centre([0, 1, 2, 3])]
    p_host, mu_host = solve(host)
    p_donor, _ = solve(host + [random_centre([0, 1, 2, 3])])
    p_control, _ = solve(host + [random_centre([0, -1, -2])])
    assert p_donor <= p_host * (1 + 1e-8)
    assert p_control >= p_host * (1 - 1e-8)
    clear_falls += p_donor < 0.99 * p_host
    clear_rises += p_control > 1.01 * p_host
    step = 1e-5
    slope = (charge_moments(host[2], mu_host + step, T_USE)[0]
             - charge_moments(host[2], mu_host - step, T_USE)[0]) / (2 * step)
    variance = charge_moments(host[2], mu_host, T_USE)[1]
    assert abs(slope + variance / theta) < 1e-4
assert clear_falls > 20 and clear_rises > 20

show("Acceptor density", N_ACC, "cm^-3")
show("Acceptor ionization energy", E_ACC, "eV", ".3f")
show("Thermal energy at 300 K", theta, "eV", ".5f")
show("Valence effective density of states", nv, "cm^-3")
show("Mass-action constant K", mass_action_constant(), "cm^-3")
print(f"Random trials {trials}: donor lowers p by >1% in {clear_falls}, "
      f"acceptor control raises p by >1% in {clear_rises}")

# Hole density and acceptor ionization as donors are added
print("Donors cm^-3 | holes cm^-3 | ionized acceptors cm^-3 | mu eV")
previous_p, previous_ion = np.inf, 0.0
for d in (0.0, D_BACK, D_BACK + D_ADD, 1e19):
    p, mu = solve([acceptor(N_ACC), donor(d)])
    ionized = -N_ACC * charge_moments(acceptor(N_ACC), mu, T_USE)[0]
    assert p < previous_p and ionized > previous_ion
    assert abs(closed_form_holes(N_ACC, d) / p - 1) < 4e-3
    print(f"{d:.2e} | {p:.3e} | {ionized:.3e} | {mu:.4f}")
    previous_p, previous_ion = p, ionized

base = [acceptor(N_ACC), donor(D_BACK)]
p0, mu0 = solve(base)
p1, mu1 = solve([acceptor(N_ACC), donor(D_BACK + D_ADD)])
f0 = -charge_moments(acceptor(N_ACC), mu0, T_USE)[0]
f1 = -charge_moments(acceptor(N_ACC), mu1, T_USE)[0]
dd = 1e16
numeric_slope = (solve([acceptor(N_ACC), donor(D_BACK + dd)])[0]
                 - solve([acceptor(N_ACC), donor(D_BACK - dd)])[0]) / (2 * dd)
formula_slope = -p0 / (p0 + N_ACC * f0 * (1 - f0))
assert abs(numeric_slope / formula_slope - 1) < 4e-3
show("Ionized fraction before addition", f0, "", ".4f")
show("Ionized fraction after addition", f1, "", ".4f")
show("Holes after / before addition", p1 / p0, "", ".3f")
show("Slope dp/dD before addition", numeric_slope, "", ".4f")

# Break-even by more acceptors at unchanged levels
needed = brentq(lambda n: solve([acceptor(n), donor(D_BACK + D_ADD)])[0]
                / p0 - 1, N_ACC, 20 * N_ACC, rtol=1e-12)
per_donor = (needed - N_ACC) / D_ADD
assert abs(per_donor * f0 - 1) < 1e-5
p_two = solve([acceptor(N_ACC + 2 * D_ADD), donor(D_BACK + D_ADD)])[0]
assert p_two < p0
show("Break-even acceptors per added donor", per_donor, "", ".2f")
show("Break-even total acceptor density", needed, "cm^-3")
show("Holes with two new acceptors per free donor", p_two, "cm^-3")

# Break-even by a lower ionization energy of every acceptor
level = brentq(lambda e: solve([acceptor(N_ACC, e), donor(D_BACK + D_ADD)])[0]
               / p0 - 1, 0.05, E_ACC)
lowering = E_ACC - level
f_need = f0 + D_ADD / N_ACC
formula = theta * np.log(f_need / (1 - f_need) * (1 - f0) / f0)
assert abs(lowering - formula) < 1e-6
show("Break-even lowering of all acceptor levels", lowering, "eV", ".4f")

# Bound donors: inert pairs, or two acceptors and a donor as one acceptor
p_pair = solve([acceptor(N_ACC - D_ADD), donor(D_BACK)])[0]
assert p1 < p_pair < p0


def complex_holes(complex_level):
    return solve([acceptor(N_ACC - 2 * D_ADD),
                  acceptor(D_ADD, complex_level), donor(D_BACK)])[0]


complex_level = brentq(lambda e: complex_holes(e) / p0 - 1, 0.05, E_ACC)
complex_lowering = E_ACC - complex_level
assert abs(complex_lowering
           - theta * np.log(2 * (1 - f0) / (1 - 2 * f0))) < 1e-6
assert complex_holes(complex_level - 0.05) > p0
show("Holes if added donors form inert pairs", p_pair, "cm^-3")
show("Break-even lowering of complex level", complex_lowering, "eV", ".4f")
show("Holes if complex is 0.05 eV shallower still",
     complex_holes(complex_level - 0.05), "cm^-3")


def grow(extra, temp=T_GROW, native_q=3):
    """Acceptors and native donor charge set by the growth Fermi level."""
    th = KB * temp
    _, mu_ref = solve([acceptor(N_ACC),
                       fixed_charge(D_BACK / native_q, native_q)], temp)
    ion_ref = -N_ACC * charge_moments(acceptor(N_ACC), mu_ref, temp)[0]

    def residual(mu):
        shift = (mu - mu_ref) / th
        return (band_density(HOLE_MASS, mu, temp)
                - band_density(ELECTRON_MASS, GAP - mu, temp) + extra
                + D_BACK * np.exp(-native_q * shift)
                - ion_ref * np.exp(shift))
    mu = brentq(residual, mu_ref - 0.1, mu_ref + 1.0, xtol=1e-14)
    shift = (mu - mu_ref) / th
    total = N_ACC - ion_ref + ion_ref * np.exp(shift)
    return total, D_BACK * np.exp(-native_q * shift), mu


def cooled_holes(n_acc, native, retained=0.0):
    return solve([acceptor(n_acc), fixed_charge(native + retained, 1)])[0]


# If native donor charges stay fixed on cooling, retained free donors lose
# and donors removed after growth gain in all cases tried here. A native
# defect that changes charge on cooling, such as a nitrogen vacancy with a
# 3+/+ level near the growth Fermi level, can reverse the loss when the
# background compensation is strong.
for temp in (1100.0, T_GROW, 1500.0):
    for native_q in (1, 3):
        last_keep, last_remove = p0 * 1.001, p0 * 0.999
        last_net, last_d = N_ACC - D_BACK, D_BACK
        for extra in (5e17, 2e18, 1e19, 5e19):
            n_acc, native, _ = grow(extra, temp, native_q)
            keep = cooled_holes(n_acc, native, extra)
            remove = cooled_holes(n_acc, native)
            assert keep < last_keep and remove > last_remove
            assert n_acc - native - extra < last_net
            assert native + extra > last_d
            last_keep, last_remove = keep, remove
            last_net, last_d = n_acc - native - extra, native + extra

n_keep, native_keep, _ = grow(D_ADD)
n_h, native_h, mu_h = grow(H_GROW)
show("Growth temperature", T_GROW, "K", ".0f")
show("Growth mu without added donor", grow(0.0)[2], "eV", ".4f")
show("Acceptors grown with 2e18 cm^-3 donor", n_keep, "cm^-3")
show("Native donor charge in that case", native_keep, "cm^-3")
show("Holes at 300 K, that donor retained",
     cooled_holes(n_keep, native_keep, D_ADD), "cm^-3")
show("Removable donor during growth", H_GROW, "cm^-3")
show("Growth mu with removable donor", mu_h, "eV", ".4f")
show("Acceptors grown with removable donor", n_h, "cm^-3")
show("Native donor charge left", native_h, "cm^-3")
show("Holes at 300 K, removable donor retained",
     cooled_holes(n_h, native_h, H_GROW), "cm^-3")
show("Holes at 300 K, donor removed", cooled_holes(n_h, native_h), "cm^-3")
show("Same, only acceptor increase counted",
     cooled_holes(n_h, D_BACK), "cm^-3")
show("Same, only native-donor decrease counted",
     cooled_holes(N_ACC, native_h), "cm^-3")

# Size of effects outside the simple example
show("Boltzmann error in p before addition",
     100 * (closed_form_holes(N_ACC, D_BACK) / p0 - 1), "%", ".3f")
for name, temp, mass in (("400 K", T_HOT, HOLE_MASS),
                         ("hole mass 1.0", T_USE, 1.0),
                         ("hole mass 2.0", T_USE, 2.0)):
    before = solve(base, temp, mass)[0]
    after = solve([acceptor(N_ACC), donor(D_BACK + D_ADD)], temp, mass)[0]
    assert after < before
    print(f"Holes before, after at {name}: {before:.3e}, {after:.3e} cm^-3")

nodes, weights = np.polynomial.hermite.hermgauss(21)
spread = [acceptor(N_ACC * w / np.sqrt(np.pi),
                   E_ACC + np.sqrt(2) * SPREAD * x)
          for x, w in zip(nodes, weights)]
before = solve(spread + [donor(D_BACK)])[0]
after = solve(spread + [donor(D_BACK + D_ADD)])[0]
assert after < before
print(f"Holes before, after with {SPREAD:.2f} eV rms level spread: "
      f"{before:.3e}, {after:.3e} cm^-3")

coulomb = HARTREE * BOHR_NM / EPS_R


def neighbour_energy(density_cm3):
    n = density_cm3 * 1e-21
    return coulomb * gamma(2 / 3) * (4 * np.pi * n / 3)**(1 / 3)


# Mean inverse distance to the nearest randomly placed ion, by quadrature
mean_inverse = quad(lambda r: 4 * np.pi * r * np.exp(-4 * np.pi * r**3 / 3),
                    0, 5)[0]
assert abs(neighbour_energy(1e21) / coulomb / mean_inverse - 1) < 1e-7


def debye_length(p, f):
    n = (p + N_ACC * f * (1 - f)) * 1e-21
    return np.sqrt(theta / (4 * np.pi * coulomb * n))


length0, length1 = debye_length(p0, f0), debye_length(p1, f1)
neighbour_shift = neighbour_energy(N_ACC * f1) - neighbour_energy(N_ACC * f0)
debye_shift = coulomb * (1 / length1 - 1 / length0)
for name, shift in (("nearest-ion", neighbour_shift), ("Debye", debye_shift)):
    shifted = solve([acceptor(N_ACC, E_ACC - shift),
                     donor(D_BACK + D_ADD)])[0]
    print(f"Extra {name} lowering: {shift:.4f} eV, "
          f"holes after addition: {shifted:.3e} cm^-3")
show("Debye length before addition", length0, "nm", ".2f")
show("Ionized acceptors in that Debye sphere",
     4 * np.pi / 3 * length0**3 * N_ACC * f0 * 1e-21, "", ".3f")
radius = BOHR_NM / np.sqrt(2 * HOLE_MASS * E_ACC / HARTREE)
show("Acceptor orbital radius", radius, "nm", ".3f")
show("Radius times cube root of acceptor density",
     radius * (N_ACC * 1e-21)**(1 / 3), "", ".3f")
show("Electron density before addition",
     band_density(ELECTRON_MASS, GAP - mu0, T_USE), "cm^-3", ".1e")
print("success")
```

Running it gives:

```
Acceptor density: 2.000e+19 cm^-3
Acceptor ionization energy: 0.200 eV
Thermal energy at 300 K: 0.02585 eV
Valence effective density of states: 4.610e+19 cm^-3
Mass-action constant K: 5.033e+15 cm^-3
Random trials 150: donor lowers p by >1% in 106, acceptor control raises p by >1% in 99
Donors cm^-3 | holes cm^-3 | ionized acceptors cm^-3 | mu eV
0.00e+00 | 3.144e+17 | 3.144e+17 | 0.1289
1.00e+18 | 8.747e+16 | 1.087e+18 | 0.1620
3.00e+18 | 2.820e+16 | 3.028e+18 | 0.1913
1.00e+19 | 5.027e+15 | 1.001e+19 | 0.2359
Ionized fraction before addition: 0.0544
Ionized fraction after addition: 0.1514
Holes after / before addition: 0.322
Slope dp/dD before addition: -0.0783
Break-even acceptors per added donor: 18.39
Break-even total acceptor density: 5.678e+19 cm^-3
Holes with two new acceptors per free donor: 3.476e+16 cm^-3
Break-even lowering of all acceptor levels: 0.0299 eV
Holes if added donors form inert pairs: 7.888e+16 cm^-3
Break-even lowering of complex level: 0.0195 eV
Holes if complex is 0.05 eV shallower still: 1.539e+17 cm^-3
Growth temperature: 1300 K
Growth mu without added donor: 0.4043 eV
Acceptors grown with 2e18 cm^-3 donor: 2.097e+19 cm^-3
Native donor charge in that case: 7.936e+17 cm^-3
Holes at 300 K, that donor retained: 3.231e+16 cm^-3
Removable donor during growth: 2.000e+19 cm^-3
Growth mu with removable donor: 0.4872 eV
Acceptors grown with removable donor: 3.331e+19 cm^-3
Native donor charge left: 1.088e+17 cm^-3
Holes at 300 K, removable donor retained: 3.301e+15 cm^-3
Holes at 300 K, donor removed: 3.552e+17 cm^-3
Same, only acceptor increase counted: 1.416e+17 cm^-3
Same, only native-donor decrease counted: 2.643e+17 cm^-3
Boltzmann error in p before addition: 0.062 %
Holes before, after at 400 K: 6.103e+17, 2.735e+17 cm^-3
Holes before, after at hole mass 1.0: 4.943e+16, 1.543e+16 cm^-3
Holes before, after at hole mass 2.0: 1.294e+17, 4.316e+16 cm^-3
Holes before, after with 0.03 eV rms level spread: 1.439e+17, 4.208e+16 cm^-3
Extra nearest-ion lowering: 0.0146 eV, holes after addition: 4.922e+16 cm^-3
Extra Debye lowering: 0.0248 eV, holes after addition: 7.229e+16 cm^-3
Debye length before addition: 3.39 nm
Ionized acceptors in that Debye sphere: 0.178
Acceptor orbital radius: 0.356 nm
Radius times cube root of acceptor density: 0.097
Electron density before addition: 9.0e-37 cm^-3
success
```
